# Why correlation-consistent shells group as 1d, 2d1f, 3d2f1g: a program that tests the result

```python
"""Why correlating functions group as 1d, 2d1f, 3d2f1g.

Result under test: a natural orbital of a cusp-dominated electron pair has
a coefficient c and an energy contribution e that depend mainly on
n = n_r + l + 1 (n_r radial nodes, angular momentum l):
    |c| ~ 64 exp(-4)/(zeta n^4),   e ~ -1024 exp(-8)/n^6 hartree
for phi(r) proportional to exp(-zeta r), few nodes and large l.
For phi proportional to r exp(-zeta r), n becomes
    n_eff = l + 1/2 + sqrt(3/2) (n_r + 1/2).
The grouping is then tested on helium and neon at second order (MP2).
Atomic units; mEh = millihartree.
"""
import math
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)

# ---------- kernel (1/2) phi(r1) r12 phi(r2), zeta = 1 ----------
nodes, weights = np.polynomial.legendre.leggauss(400)
r = 20.0 * (nodes + 1.0)
w = 20.0 * weights
r_small = np.minimum.outer(r, r)
r_large = np.maximum.outer(r, r)
ratio_r = r_small / r_large


def amplitude(radius, power):
    """Normalized spherical amplitude r^power exp(-r)."""
    norm2 = 2.0**(2*power + 3) / (4*math.pi*math.gamma(2*power + 3))
    return math.sqrt(norm2) * radius**power * np.exp(-radius)


def kernel_coefficients(l, power):
    """Magnitudes of the negative eigenvalues, largest first."""
    partial = r_large * (ratio_r**(l + 2)/(2*l + 3) - ratio_r**l/(2*l - 1))
    side = np.sqrt(w) * r * amplitude(r, power)
    matrix = 0.5 * 4*math.pi/(2*l + 1) * side[:, None]*partial*side[None, :]
    values = np.linalg.eigvalsh(matrix)
    return -values[values < 0]


def phase_integral(c, l):
    """Semiclassical node count + 1/2 for the 1s-like amplitude."""
    x = np.linspace(math.log(1e-4), math.log(60.0), 60001)
    radius = np.exp(x)
    lam2 = math.sqrt(4*math.pi/c)
    p2 = lam2*radius**2*amplitude(radius, 0) - (l + 0.5)**2
    return np.sqrt(np.maximum(p2, 0)).sum()*(x[1] - x[0])/math.pi


coef_1s = {l: kernel_coefficients(l, 0) for l in range(13)}
phase_error = max(abs(phase_integral(coef_1s[l][k], l) - k - 0.5)
                  for l in (4, 8, 12) for k in range(4))
assert phase_error < 0.15          # leading-order semiclassics
c_unit = 64*math.exp(-4)
high_l_ratio = coef_1s[12][0]*13**4/c_unit
assert abs(high_l_ratio - 1) < 0.04  # corrections are of order 1/n^2


def kernel_shell(n):
    # the l=0 kernel has one positive eigenvalue, which takes the place n=1
    return [coef_1s[l][n - 2 if l == 0 else n - l - 1] for l in range(n)]


for n in (2, 3, 4):
    assert min(kernel_shell(n)) > max(kernel_shell(n + 1))

print("KERNEL, 1s-like amplitude, zeta = 1 (dimensionless ratios)")
print(f"largest error of quantization integral: {phase_error:.3f} nodes")
print(f"|c| numeric/formula, l=12, no node: {high_l_ratio:.4f}")
print("|c| numeric/formula, n=5, l=0..4: " +
      " ".join(f"{c*5**4/c_unit:.3f}" for c in kernel_shell(5)))

# ---------- 2p-like amplitude ----------
f_max = 9.0*amplitude(3.0, 1)      # maximum of r^2 phi lies at r=3


def n_effective(l, k):
    return l + 0.5 + math.sqrt(1.5)*(k + 0.5)


coef_2p = {l: kernel_coefficients(l, 1) for l in (2, 3, 4, 12)}
for k in (0, 1):
    formula = 4*math.pi*f_max**2/n_effective(12, k)**4
    assert abs(coef_2p[12][k]/formula - 1) < 0.08
labels = ["1st d", "2nd d", "1st f", "3rd d", "2nd f", "1st g"]
places = [(2, 0), (2, 1), (3, 0), (2, 2), (3, 1), (4, 0)]
c_2p = [coef_2p[l][k] for l, k in places]
assert c_2p[0] > max(c_2p[1:3]) and min(c_2p[1:3]) > max(c_2p[3:])
print("KERNEL, 2p-like amplitude: n_eff, |c| relative to 1st d")
for name, (l, k), c in zip(labels, places, c_2p):
    print(f"  {name}: {n_effective(l, k):.2f}  {c/c_2p[0]:.4f}")


# ---------- helium: natural orbitals of the first-order pair ----------
def even_tempered(l, count, smallest, ratio):
    return [[l, [smallest*ratio**k, 1.0]] for k in range(count)]


he_basis = (even_tempered(0, 10, 0.10, 2.5) + even_tempered(1, 7, 0.20, 2.2)
            + even_tempered(2, 6, 0.40, 2.0) + even_tempered(3, 5, 0.80, 1.9))
he = gto.M(atom="He", basis={"He": he_basis}, verbose=0)
he_hf = scf.RHF(he)
he_hf._eri = he.intor("int2e", aosym="s8")
he_hf.conv_tol = 1e-10
he_hf.kernel()
assert he_hf.converged
occ, vir = he_hf.mo_coeff[:, :1], he_hf.mo_coeff[:, 1:]
exchange = ao2mo.general(he_hf._eri, (occ, vir, occ, vir), compact=False)
exchange = exchange.reshape(vir.shape[1], vir.shape[1])
e_vir = he_hf.mo_energy[1:]
pair = -exchange/(e_vir[:, None] + e_vir[None, :] - 2*he_hf.mo_energy[0])
ao_l = np.concatenate([[he.bas_angular(s)]*((2*he.bas_angular(s) + 1)
                       * he.bas_nctr(s)) for s in range(he.nbas)])
vir_l = np.argmax([(vir[ao_l == l]**2).sum(axis=0) for l in range(4)], axis=0)
he_energy = {}
he_sum = 0.0
for l in range(4):
    index = np.where(vir_l == l)[0]
    block = np.ix_(index, index)
    t, v = np.linalg.eigh(pair[block])
    e = t*np.einsum("ak,ab,bk->k", v, exchange[block], v)
    he_sum += e.sum()
    he_energy[l] = e.reshape(-1, 2*l + 1).mean(axis=1)
he_mp2 = mp.MP2(he_hf).kernel()[0]
assert abs(he_sum - he_mp2) < 1e-7


def he_shell(n):
    return [-1000*he_energy[l][n - 2 if l == 0 else n - l - 1]
            for l in range(n)]


for n in (2, 3):
    assert min(he_shell(n)) > max(he_shell(n + 1))
print("HELIUM MP2: lowering per component (mEh), l = 0, 1, ...")
for n in (2, 3, 4):
    estimate = 1000*1024*math.exp(-8)/n**6
    assert 0.65 < he_shell(n)[-1]/estimate < 1.5  # estimate at small n
    print(f"  n={n}: " + " ".join(f"{e:.4f}" for e in he_shell(n))
          + f" ; formula {estimate:.4f}")
shell_sum = {n: sum((2*l + 1)*e for l, e in enumerate(he_shell(n)))
             for n in (2, 3, 4)}
assert 2.3 < shell_sum[3]/shell_sum[4] < 4.5
print("  full shells n=2,3,4 (mEh): " +
      " ".join(f"{shell_sum[n]:.3f}" for n in (2, 3, 4)))
print(f"  shell ratio 3 to 4: {shell_sum[3]/shell_sum[4]:.2f}"
      f" ; n^-4 law {(4/3)**4:.2f}")
print(f"  total MP2 correlation energy: {1000*he_mp2:.3f} mEh")

# ---------- neon: optimized d, f and g functions ----------
sp_basis = [s for s in gto.basis.load("cc-pvqz", "Ne") if s[0] <= 1]
ne_sp = gto.M(atom="Ne", basis={"Ne": sp_basis}, verbose=0)
ne_sp_hf = scf.RHF(ne_sp)
ne_sp_hf.conv_tol = 1e-11
ne_sp_hf.kernel()
density_sp = ne_sp_hf.make_rdm1()


def neon(d=(), f=(), g=()):
    """Frozen-core MP2 energy and the Hartree-Fock object."""
    extra = [[l, [float(a), 1.0]] for l, exps in ((2, d), (3, f), (4, g))
             for a in exps]
    mol = gto.M(atom="Ne", basis={"Ne": sp_basis + extra}, verbose=0)
    mf = scf.RHF(mol)
    mf._eri = mol.intor("int2e", aosym="s8")
    mf.conv_tol = 1e-10
    guess = np.zeros((mol.nao, mol.nao))
    guess[:ne_sp.nao, :ne_sp.nao] = density_sp
    mf.kernel(dm0=guess)
    o, v = mf.mo_coeff[:, 1:5], mf.mo_coeff[:, 5:]
    nv = v.shape[1]
    ovov = ao2mo.general(mf._eri, (o, v, o, v), compact=False)
    ovov = ovov.reshape(4, nv, 4, nv)
    gap = mf.mo_energy[1:5, None] - mf.mo_energy[None, 5:]
    denominator = gap[:, :, None, None] + gap[None, None, :, :]
    energy = np.sum(ovov*(2*ovov - ovov.transpose(0, 3, 2, 1))/denominator)
    return energy, mf


def series(parameters, count):
    center, ratio = np.exp(parameters)
    return center*ratio**(np.arange(count) - (count - 1)/2)


def optimize_one(energy, low, high):
    result = minimize_scalar(lambda x: energy([math.exp(x)]),
                             bounds=(math.log(low), math.log(high)),
                             method="bounded", options={"xatol": 0.02})
    return np.array([math.exp(result.x)]), result.fun


def optimize_series(energy, count, center, ratio):
    start = np.log([center, ratio])
    simplex = start + np.array([[0, 0], [0.15, 0], [0, 0.15]])
    result = minimize(lambda p: energy(series(p, count)), start,
                      method="Nelder-Mead",
                      options={"initial_simplex": simplex, "xatol": 0.03,
                               "fatol": 5e-6, "maxfev": 28})
    return series(result.x, count), result.fun


e_sp = neon()[0]
d1, e_d1 = optimize_one(lambda a: neon(a)[0], 0.8, 6.0)
d2, e_d2 = optimize_series(lambda a: neon(a)[0], 2, 2.1, 3.5)
d3, e_d3 = optimize_series(lambda a: neon(a)[0], 3, 2.3, 2.8)
f1, e_f1 = optimize_one(lambda a: neon(d3, a)[0], 1.0, 7.0)
f2, e_f2 = optimize_series(lambda a: neon(d3, a)[0], 2, 2.9, 2.6)
g1, e_g1 = optimize_one(lambda a: neon(d3, f2, a)[0], 1.3, 8.0)

e_full, full_hf = neon(d3, f2, g1)
library_mp2 = mp.MP2(full_hf, frozen=1).kernel()[0]
assert abs(e_full - library_mp2) < 1e-7
assert abs(full_hf.e_tot - ne_sp_hf.e_tot) < 1e-7
lowering = 1000*np.array([e_sp - e_d1, e_d1 - e_d2, e_d3 - e_f1,
                          e_d2 - e_d3, e_f1 - e_f2, e_f2 - e_g1])
assert np.all(lowering > 0)
assert lowering[0] > max(lowering[1:3])
assert min(lowering[1:3]) > max(lowering[3:])
e_2d1f = neon(d2, f1)[0]
f_on_2d = 1000*(e_d2 - e_2d1f)
assert abs(f_on_2d/lowering[2] - 1) < 0.20

print("NEON, frozen-core MP2, s and p functions of cc-pVQZ")
print(f"  Hartree-Fock energy: {full_hf.e_tot:.6f} Eh")
print(f"  change of HF energy by d,f,g: "
      f"{abs(full_hf.e_tot - ne_sp_hf.e_tot):.1e} Eh")
print(f"  correlation energy, s and p only: {1000*e_sp:.2f} mEh")
for name, exps in (("1d", d1), ("2d", d2), ("3d", d3), ("1f", f1),
                   ("2f", f2), ("1g", g1)):
    print(f"  exponents {name} (bohr^-2): "
          + " ".join(f"{a:.2f}" for a in exps))
for name, value in zip(labels, lowering):
    print(f"  lowering by {name}: {value:.2f} mEh")
print(f"  lowering by 1st f on 2d instead of 3d: {f_on_2d:.2f} mEh")
print(f"  smallest of group 2 / largest of group 3: "
      f"{min(lowering[1:3])/max(lowering[3:]):.2f}")
print(f"  1st d / largest of group 2: {lowering[0]/max(lowering[1:3]):.2f}")
print(f"  largest/smallest inside group 2: "
      f"{max(lowering[1:3])/min(lowering[1:3]):.2f}")
print(f"  largest/smallest inside group 3: "
      f"{max(lowering[3:])/min(lowering[3:]):.2f}")
for name, value in (("1d", e_d1), ("2d1f", e_2d1f), ("3d2f1g", e_full)):
    print(f"  correlation energy with {name}: {1000*value:.2f} mEh")
print("success")
```

Output:

```
KERNEL, 1s-like amplitude, zeta = 1 (dimensionless ratios)
largest error of quantization integral: 0.123 nodes
|c| numeric/formula, l=12, no node: 1.0138
|c| numeric/formula, n=5, l=0..4: 0.773 0.909 1.010 1.074 1.102
KERNEL, 2p-like amplitude: n_eff, |c| relative to 1st d
  1st d: 3.11  1.0000
  2nd d: 4.34  0.2149
  1st f: 4.11  0.2819
  3rd d: 5.56  0.0696
  2nd f: 5.34  0.0896
  1st g: 5.11  0.1107
HELIUM MP2: lowering per component (mEh), l = 0, 1, ...
  n=2: 12.2640 5.4224 ; formula 5.3674
  n=3: 0.9995 0.6996 0.4617 ; formula 0.4712
  n=4: 0.1666 0.1424 0.1175 0.0823 ; formula 0.0839
  full shells n=2,3,4 (mEh): 28.531 5.407 1.757
  shell ratio 3 to 4: 3.08 ; n^-4 law 3.16
  total MP2 correlation energy: -36.552 mEh
NEON, frozen-core MP2, s and p functions of cc-pVQZ
  Hartree-Fock energy: -128.543470 Eh
  change of HF energy by d,f,g: 8.5e-14 Eh
  correlation energy, s and p only: -143.37 mEh
  exponents 1d (bohr^-2): 2.20
  exponents 2d (bohr^-2): 1.09 4.07
  exponents 3d (bohr^-2): 0.74 2.21 6.58
  exponents 1f (bohr^-2): 2.64
  exponents 2f (bohr^-2): 1.51 4.70
  exponents 1g (bohr^-2): 3.09
  lowering by 1st d: 77.07 mEh
  lowering by 2nd d: 27.32 mEh
  lowering by 1st f: 24.16 mEh
  lowering by 3rd d: 5.29 mEh
  lowering by 2nd f: 7.22 mEh
  lowering by 1st g: 9.12 mEh
  lowering by 1st f on 2d instead of 3d: 23.56 mEh
  smallest of group 2 / largest of group 3: 2.65
  1st d / largest of group 2: 2.82
  largest/smallest inside group 2: 1.13
  largest/smallest inside group 3: 1.72
  correlation energy with 1d: -220.44 mEh
  correlation energy with 2d1f: -271.33 mEh
  correlation energy with 3d2f1g: -293.56 mEh
success
```
